# Why Equal Derivative Peak Heights Do Not Mean Equal Spin Numbers

Two oxidised silicon films give electron spin resonance spectra with the same peak-to-peak height, $4.83\times10^{11}$ in the detector's units. The microwave field, modulation, gain, temperature and film area are the same. Film A contains $1.00\times10^{12}$ spins per cm$^2$; film B contains $3.99\times10^{12}$. Both lines are Gaussian in this model. They differ in width: the extrema of the derivative are 0.20 mT apart in A and 0.40 mT apart in B.

## The belief and its appeal

The belief is that the height of a derivative spectrum counts spins, so that equal heights mean equal numbers. It has a sound core. In an unsaturated sample each spin adds its own absorption to the total. If the number doubles while the line keeps its position, width and shape, every ordinate of the spectrum doubles, and so does its height. For one film followed through a treatment that leaves the line unchanged, relative heights are relative numbers.

The inference fails when the width changes. A fixed number of spins spread over a wider field range gives a lower absorption curve, and that lower curve also rises over a longer distance. Its slope is reduced twice, and the derivative spectrum records slope.

## What the detector records

Let $B$ be the magnetic field measured from the line centre, and let $n$ be the number of spins per unit film area. The absorption is

$$A(B)=k\,n\,g(B),\qquad \int_{-\infty}^{\infty}g(B)\,dB=1.$$

The constant $k$ contains the microwave field, the cavity response, the gain, the film area and the thermal polarization. All are held fixed in the comparison, and I set $k=1$. With field in mT and $n$ in cm$^{-2}$, $A$ has the unit cm$^{-2}$ mT$^{-1}$.

The field is modulated by $a\cos\theta$, where $a$ is half the full swing. The lock-in detector returns the first cosine Fourier coefficient:

$$S(B)=\frac1\pi\int_0^{2\pi}A(B+a\cos\theta)\cos\theta\,d\theta .$$

For small $a$, expand the absorption:

$$A(B+a\cos\theta)=A+a\cos\theta\,A'+\frac{a^2}{2}\cos^2\theta\,A''+\frac{a^3}{6}\cos^3\theta\,A'''+\cdots$$

After multiplication by $\cos\theta$, odd powers of the cosine integrate to zero. The integrals of $\cos^2\theta$ and $\cos^4\theta$ over a cycle are $\pi$ and $3\pi/4$. Therefore

$$S=aA'+\frac{a^3}{8}A'''+\cdots .$$

When $a$ is small against the linewidth, the first term suffices and the signal is $a$ times the derivative.

## Where the square comes from

Take a family of lines that differ by a stretch of the field axis:

$$g(B)=\frac1w f(x),\qquad x=\frac Bw,\qquad \int f(x)\,dx=1 .$$

The prefactor $1/w$ keeps the area equal to one, because $dB=w\,dx$. Differentiation brings a second factor, $dx/dB=1/w$:

$$S(B)=a\,n\,\frac{1}{w^2}f'(x).$$

The peak-to-peak height $H$ is the difference between the largest and smallest values of $S$:

$$H=\frac{a\,n}{w^2}\left[\max f'-\min f'\right].$$

The extrema sit at fixed values $x_+$ and $x_-$, so their separation in field is $D=w|x_+-x_-|$. Substituting $w=D/|x_+-x_-|$ and solving for $n$ gives

$$n=s\,\frac{H D^2}{a},\qquad s=\frac{1}{|x_+-x_-|^2\,[\max f'-\min f']}.$$

The number $s$ depends on the shape and not on the width. At fixed $a$, $H$ and $s$, the number of spins grows as $D^2$.

No symmetry was used. As a test, an asymmetric line was built from two overlapping Gaussians, and the whole pattern was stretched threefold at constant area. The lock-in integral gave a width ratio of 3.0000 and a height lower by a factor of 9.0000.

## The shape factor

For a Gaussian of standard deviation $\sigma$,

$$g=\frac{e^{-B^2/2\sigma^2}}{\sigma\sqrt{2\pi}},\qquad g'=-\frac{B}{\sigma^2}g,\qquad g''=\left(\frac{B^2}{\sigma^4}-\frac1{\sigma^2}\right)g .$$

The extrema of $g'$ lie where $g''=0$, at $B=\pm\sigma$, so $D=2\sigma$. The two extreme slopes are equal and opposite, hence

$$H=2an\,\frac{e^{-1/2}}{\sigma^2\sqrt{2\pi}}=an\,\frac{8e^{-1/2}}{\sqrt{2\pi}\,D^2},$$

where the last step uses $\sigma^2=D^2/4$. Solving for $n$ gives $s_G=\sqrt{2\pi e}/8=0.5166$.

For a Lorentzian with half-width $c$ at half-maximum,

$$g=\frac{c}{\pi(B^2+c^2)},\qquad g'=-\frac{2cB}{\pi(B^2+c^2)^2},\qquad g''=-\frac{2c}{\pi}\,\frac{c^2-3B^2}{(B^2+c^2)^3}.$$

Now $g''=0$ at $B=\pm c/\sqrt3$, so $D=2c/\sqrt3$. At these points $B^2+c^2=4c^2/3$, and

$$H=2an\,\frac{2c^2/\sqrt3}{\pi(4c^2/3)^2}=an\,\frac{3\sqrt3}{4\pi c^2}=an\,\frac{\sqrt3}{\pi D^2},$$

with $c^2=3D^2/4$ in the last step. Thus $s_L=\pi/\sqrt3=1.8138$.

At the same height and width, a Lorentzian line therefore contains $1.8138/0.5166=3.51$ times as many spins as a Gaussian one. Most of the excess lies outside the extrema. A Lorentzian has one third of its area between them, because $(2/\pi)\arctan(1/\sqrt3)=1/3$; a Gaussian has 68%. In units of the Gaussian's total, the areas outside are therefore $3.51\times2/3=2.34$ and 0.32. Their difference, 2.02, is about four fifths of the total excess of 2.51. Far from the centre the Lorentzian's tails have small slopes and are inconspicuous in a derivative spectrum.

## The three films

A third film, C, has a Lorentzian line with $D=0.20$ mT and the same signal height. The modulation amplitude is $a=0.010$ mT for all three. The densities of B and C were found by requiring their simulated lock-in signals to have the height of film A.

For film B, the read width is 0.40013 mT and the peak rule gives

$$n_B=\frac{0.5166\times4.827\times10^{11}\times(0.40013)^2}{0.010}=3.99\times10^{12}\ \mathrm{cm^{-2}}.$$

This agrees with the density put into the simulation. For film C, the read width is 0.20050 mT:

$$n_C=\frac{1.8138\times4.827\times10^{11}\times(0.20050)^2}{0.010}=3.52\times10^{12}\ \mathrm{cm^{-2}}.$$

The density put in was $3.51\times10^{12}$ cm$^{-2}$; the difference of 0.3% comes from the finite modulation. Film C has the height and nearly the width of film A, yet about 3.5 times its spins. Height and width together are still insufficient unless the shape is known.

Heights can even reverse the order of two samples. If film B had half the height of film A, it would still hold $3.99/2\approx2.0$ times as many spins.

The square also amplifies errors of reading. If the width is read 10% too large at a given height, the number comes out too large by $1.10^2-1=21\%$.

## Two ways to lose the square law

The first is to change the shape along with the width. Start with a Gaussian of unit standard deviation and convolve it with a Lorentzian of half-width 2 in the same unit. The squared peak-to-peak width rises by a factor of 3.02, but the number of spins needed for the same height rises by 6.95. The remaining factor, $6.95/3.02=2.30$, is the change in $s$. A correction by $D^2$ alone would miss more than half of the spins.

The second is to change the modulation with the width. An operator may choose $a=\eta D$, with the same fraction $\eta$ for every sample, to gain signal from broad lines. Then

$$H=\frac{\eta D\,n}{sD^2}=\frac{\eta n}{sD}.$$

At equal $n$ the raw height falls as $1/D$, and at equal raw height $n$ grows as $D$. With $\eta=0.05$, the simulated heights of lines A and B at equal density have the ratio 2.000. There is no conflict with the square law: division of each height by its own $a$ restores it.

The same formulas govern sensitivity. If the smallest detectable height is set by a fixed noise level, the smallest detectable number grows as $D^2$ at fixed modulation and as $D$ at proportional modulation.

## What the double integral counts

Integrating the recorded spectrum twice removes the dependence on width and shape. This holds for finite modulation too. Integrate the definition of $S$ by parts, using $\cos\theta=d(\sin\theta)/d\theta$. The boundary term vanishes over a full cycle, and differentiating $A(B+a\cos\theta)$ with respect to $\theta$ supplies $-a\sin\theta\,A'$. Thus

$$S(B)=\frac a\pi\int_0^{2\pi}A'(B+a\cos\theta)\sin^2\theta\,d\theta .$$

The two half-cycles contribute equally. On $0\le\theta\le\pi$ put $u=a\cos\theta$, so that $\sin\theta=\sqrt{a^2-u^2}/a$ and $d\theta=-du/(a\sin\theta)$. Then

$$S(B)=a\int_{-a}^{a}K(u)A'(B+u)\,du,\qquad K(u)=\frac{2\sqrt{a^2-u^2}}{\pi a^2}.$$

The area under $K$ is one, since $\int_{-a}^{a}\sqrt{a^2-u^2}\,du$ is the area $\pi a^2/2$ of a half-disc. The first field integral turns $A'$ into $A$, which vanishes far from the line. The second gives

$$\int_{-\infty}^{\infty}dB\int_{-\infty}^{B}S(B')\,dB'=a\int_{-a}^{a}K(u)\,du\int_{-\infty}^{\infty}A(B)\,dB=a\,n .$$

Modulation smears the absorption but does not change its area. For films A and B the simulated double integrals, divided by $a$, return $1.00\times10^{12}$ and $3.99\times10^{12}$ cm$^{-2}$.

The peak rule responds differently. The variance of $K$ is

$$\int_{-a}^{a}u^2K\,du=\frac{2a^2}{\pi}\int_0^\pi\cos^2\theta\sin^2\theta\,d\theta=\frac{a^2}{4},$$

because the angular integral equals $\pi/8$. To order $a^2$, smearing with the even function $K$ replaces $g$ by $g+(a^2/8)g''$. A Gaussian obeys $\partial g/\partial(\sigma^2)=g''/2$, so to this order it remains Gaussian, with $\sigma^2$ replaced by $\sigma^2+a^2/4$. Its $D^2$ grows by the factor by which $H/a$ falls, and the inferred number is unchanged.

For film A with $a=0.02$ mT, $\sigma^2=0.0100$ mT$^2$ and $a^2/4=0.0001$ mT$^2$. The predicted height loss is $0.0001/0.0101=0.99\%$, and the simulation gives 0.99%; the width grows by 0.50%. The same added variance explains why the main example has a density ratio of 3.993 instead of 4: it is $(0.04+0.000025)/(0.01+0.000025)$.

This protection ends when $a$ is no longer small. At $a=0.40$ mT, twice the true width, film A shows a width of 0.687 mT and the Gaussian peak rule returns 2.39 times the true number. The double integral divided by $a$ still returns the true number.

## The price of the double integral

The double integral needs the tails. Suppose the sweep runs from $-W$ to $W$, the first integral starts from zero at the left edge, and the modulation is small. The first integral is then $a[A(B)-A(-W)]$: the absorption at the edge has been taken for zero. For a symmetric line the second integral is

$$a\left[\int_{-W}^{W}A(B)\,dB-2W A(W)\right].$$

There are two losses, the area outside the sweep and a rectangle cut from beneath the line. For a Lorentzian, the retained fraction is

$$R=\frac2\pi\left[\arctan\frac Wc-\frac{Wc}{W^2+c^2}\right].$$

Film C has $c=0.1732$ mT. With $W=1.00$ mT, five peak-to-peak widths on each side, the two terms give $R=0.891-0.107=0.784$. The simulated spectrum also retains 78.4%, so 22% of the spins are missed.

For $W\gg c$, $\arctan(W/c)\approx\pi/2-c/W$, and $R\approx1-4c/(\pi W)$. A loss of 1% would require $W\approx127c$, or about 22 mT here. The peak rule does not need these tails, but it needs to be told that the line is Lorentzian. A fit of the whole line shape can supply the missing area if the fitted shape remains valid outside the sweep.

## Saturation

The proportionality between absorption and spin number also requires a weak microwave field. Consider one packet of spins with the same resonance frequency. Let $\delta$ be its detuning, $\omega_1=\gamma B_1$ the drive, with $\gamma$ the gyromagnetic ratio and $B_1$ the rotating microwave field, and $T_1,T_2$ the relaxation times. In units of the equilibrium magnetization, the steady Bloch equations are

$$0=-\frac u{T_2}+\delta v,\qquad 0=-\delta u-\frac v{T_2}+\omega_1m,\qquad 0=-\omega_1v-\frac{m-1}{T_1}.$$

Here $v$ is the absorptive transverse component, $u$ the dispersive one and $m$ the longitudinal one. The first and third equations give $u=\delta T_2v$ and $m=1-\omega_1T_1v$. Inserting them in the second and multiplying by $T_2$,

$$v=\frac{\omega_1T_2}{1+q+\delta^2T_2^2},\qquad q=\omega_1^2T_1T_2 .$$

Since $\int dx/(1+q+x^2)=\pi/\sqrt{1+q}$, integration over detuning gives the area $\pi\omega_1/\sqrt{1+q}$. In this steady state saturation multiplies the area per spin by $1/\sqrt{1+q}$, and the double integral cannot repair that.

For $B_1=0.10$ microtesla, $T_1=10$ and $T_2=5$ microseconds, $q=0.0155$ and the loss is 0.77%. At ten times this $B_1$, $q$ is a hundred times larger and 62.6% of the area per unit drive remains. If the product $T_1T_2$ differs between two films, their losses differ and bias the comparison. These are static estimates, valid when the modulation is slow against the relaxation. At 100 kHz the modulation period equals $T_1$, and a packet has no time to settle at each field. Solving the same Bloch equations with a modulated detuning, for $a=0.010$ mT, gives smaller losses in the in-phase signal: about 0.15% at the first drive and 13% at the tenfold one.

## Beside a real interface

The parameters are set in the rough regime of silicon dangling-bond centres at a Si(111)/SiO$_2$ interface, with the field along the surface normal, at 300 K and 9.5 GHz. A width of one or two tenths of a mT and a density of one to a few $10^{12}$ cm$^{-2}$ are reasonable for an interface not passivated by hydrogen. The 0.40 mT width is broad for this field direction, and the relaxation times are round model values. Real lines need not be purely Gaussian or Lorentzian. This is the weakest assumption: exchanging one pure shape for the other moves the number by a factor of 3.5. On Si(100), signals of different centres can overlap, and a single peak-to-peak width then need not describe either one.

The other effects sized here are smaller. The chosen $T_2$ gives each packet a half-width of 0.00114 mT, which lowers the Gaussian count by 0.8% in A and 0.4% in B. Modulation sidebands are 0.0036 mT apart, far less than either linewidth. A film measured 1 K warmer loses 0.33% of its signal through thermal polarization. Dipole fields between the spins are left out of the model, and they need not be negligible. In film B a neighbour at the grid spacing $n^{-1/2}=5.0$ nm gives about 0.007 mT. Randomly placed centres, however, have their nearest neighbour at $1/(2\sqrt n)=2.5$ nm on average, where the field is eight times larger, about 0.06 mT. Close pairs move part of the signal into broad tails that the Gaussian peak rule misses, and the denser film loses more. If static fields of randomly placed neighbours are added to the two Gaussian lines at these densities, the rule counts about 14% too few spins in A and 31% too few in B, so the ratio B/A comes out about 20% low. This treats the neighbours as off resonance; in the opposite limit of like spins the coupling is 3/2 times larger, and the three figures become about 18%, 38% and 24%. Roughly 5% of the centres have a silicon-29 nucleus at the central atom, and their satellites fall outside the narrow sweep. These satellites lower an absolute count by that fraction and leave a ratio unaffected if the fraction is the same in both films. They are not the whole isotope loss: silicon-29 on neighbouring sites gives weaker lines, split by roughly 1.5 mT, that also lie outside the extrema. With three such sites and splittings of 1.3 to 1.8 mT, the Gaussian peak rule is low by about 17% in A and by 17 to 22% in B, so the ratio can shift by several percent as well. A change in cavity response between samples enters through $k$ and alters the inferred number in proportion, unless it is calibrated.

The numerical output below lists the main values. For films A and B, the equal heights record nearly equal differences between extreme slopes. The fourfold difference in spin number is in the width.

## Computed results

```
Shape factor s, Gaussian: 0.5166
Shape factor s, Lorentzian: 1.8138
Lorentzian/Gaussian factor: 3.511
Skewed line, width ratio: 3.0000
Skewed line, inverse height ratio: 9.0000
Changed shape, true number ratio: 6.95
Changed shape, width ratio squared: 3.02
Input widths D of A, B, C: 0.20, 0.40, 0.20 mT
Modulation amplitude a: 0.010 mT
Common height H: 4.8273e+11 cm^-2 mT^-1
Read widths A, B, C: 0.20025, 0.40013, 0.20050 mT
Film A density (input): 1.000e+12 cm^-2
Film B density at same height: 3.993e+12 cm^-2
Film C density at same height: 3.509e+12 cm^-2
Film B density by peak rule: 3.993e+12 cm^-2
Film C density by peak rule: 3.520e+12 cm^-2
Number ratios B/A, C/A: 3.993, 3.509
Double integral/a, film A: 1.000e+12 cm^-2
Double integral/a, film B: 3.993e+12 cm^-2
Proportional modulation a/D: 0.05
Its height ratio A/B at equal n: 2.000
Medium modulation, film A: 0.02 mT
Its height loss: 0.993 %
Its width gain: 0.502 %
Strong modulation, film A: 0.40 mT
Its read width: 0.6866 mT
Its peak-rule count/true: 2.392
Its double-integral count/true: 1.00000
Film C half-width at half-maximum: 0.1732 mT
Sweep half-width: 1.00 mT
Film C area retained, simulated: 78.38 %
Film C area retained, formula: 78.38 %
Microwave field B1: 0.10 microtesla
Relaxation T1, T2: 10.0, 5.0 microseconds
Saturation parameter q: 0.0155
Static saturation loss: 0.77 %
Area kept at tenfold B1: 62.62 %
Packet half-width: 0.00114 mT
Packet error of rule, A: -0.82 %
Packet error of rule, B: -0.41 %
Microwave frequency: 9.5 GHz
Temperature: 300 K
Signal loss for 1 K warming: 0.33 %
Modulation frequency: 100 kHz
Modulation sideband spacing: 0.00357 mT
Mean spin spacing, film B: 5.00 nm
Neighbour dipole field, film B: 0.0074 mT
Rough satellite fraction (input): 5 %
Width reading error (input): 10 %
Resulting number error: 21.0 %
```
